Loss of real CCD solutions in the two-shell pairing model

1. Model and conventions

Take 2n levels, n ≥ 1, each with two spin orbitals ↑ and ↓, and 2n electrons. The indices i, j run over the n levels of the lower shell, a, b over the n levels of the upper shell, and p, q over all levels. The one-electron energy ε_p is 0 in the lower shell and e/2 in the upper shell, so lifting a pair costs the pair gap e > 0. The letter e denotes this gap throughout, and exponentials are written exp. As a factor, i is the imaginary unit. The square root of a positive number is taken positive.

With fermion operators f†, f define

P†_p = f†_p↑ f†_p↓,   P_p = f_p↓ f_p↑,
N_p = f†_p↑ f_p↑ + f†_p↓ f_p↓,   M_p = f†_p↑ f_p↑ − f†_p↓ f_p↓.

The Hamiltonian is

H = Σ_p ε_p N_p − G Σ_pq P†_p P_q.   (1)

The attraction is G ≥ 0, and the double sum includes p = q.

A pair operator contains two fermion operators. Pair operators of different levels therefore commute, and (P†_p)² = 0. Determinants are written as products of P†_p on the vacuum, so moving a pair produces no sign.

A pair operator changes the numbers of ↑ and ↓ electrons of its level equally, so every M_p commutes with it and with H. The states with all M_p = 0 form an invariant subspace, the paired space. It is spanned by the determinants with n levels doubly occupied and n levels empty.

The reference determinant has the lower shell filled:

|0⟩ = Π_i P†_i |vac⟩.

In the paired space the terms p = q of (1) count the pairs and add up to −Gn. The terms p ≠ q have no diagonal elements. The reference energy is thus E_0 = ⟨0|H|0⟩ = −Gn, and in the paired space

H_N = H − E_0 = eK − G Σ_(p≠q) P†_p P_q,   K = ½ Σ_a N_a.   (2)

Read (2) as a rule. A determinant with k pairs in the upper shell has the diagonal element ek. Two determinants that differ by the move of one pair are coupled by −G. All other elements vanish.

2. CCD and its reduction to pair amplitudes

Coupled cluster doubles (CCD) uses the state exp(T)|0⟩, where T is a linear combination of the double excitations of |0⟩. The correlation energy E_c, measured from E_0, and the amplitudes are defined by

E_c = ⟨0| exp(−T) H_N exp(T) |0⟩,   (3)
0 = ⟨μ| exp(−T) H_N exp(T) |0⟩,   (4)

with one equation (4) for each doubly excited determinant μ.

The equations are nonlinear, so a branch must be chosen. At G = 0 we have H_N = eK. Each double excitation raises K by one, so [K, T] = T and exp(−T) K exp(T) = K + T. Equation (4) then says that e times each amplitude is zero. Its solution is T = 0, and its Jacobian is e times the unit matrix. By the implicit function theorem there is, for small G, a unique solution that tends to zero with G, and it is analytic in G. Call this solution, with its continuation in G, the regular branch.

Now try a T made of pair excitations:

T = Σ_ia t_ia P†_a P_i.   (5)

This T commutes with every M_p, so exp(−T) H_N exp(T)|0⟩ lies in the paired space. A doubly excited determinant that is not a pair excitation has a singly occupied level and is orthogonal to that space. Its equation (4) is therefore satisfied identically. There remain n² equations, one for each determinant |ia⟩ = P†_a P_i|0⟩, for the n² amplitudes t_ia. From here on, a solution means a solution of the form (5).

3. The amplitude equations

Expand exp(T)|0⟩ in determinants. The coefficient of |0⟩ is 1, and that of |ia⟩ is t_ia. Consider the determinant with the levels i ≠ j emptied and the levels a ≠ b filled. It is reached by the assignment i → a, j → b and by the assignment i → b, j → a. Each assignment occurs in T² in two orders, which cancels the ½ of the exponential series. Its coefficient is

t_ia t_jb + t_ib t_ja.   (6)

Acting to the left, T lowers the excitation level. Hence

⟨0| exp(−T) = ⟨0|,   ⟨ia| exp(−T) = ⟨ia| − t_ia ⟨0|.

The reference is coupled to each |ia⟩ by −G, so (3) gives

E_c = −G S,   S = Σ_ia t_ia.   (7)

Equation (4) becomes R_ia = 0, with the residual

R_ia = ⟨ia| H_N exp(T) |0⟩ − t_ia E_c.   (8)

To evaluate the first term, list the determinants one pair move away from |ia⟩:

• The pair in a returns to i. This gives |0⟩, with coefficient 1.
• The pair in a moves to b ≠ a. This gives |ib⟩, with coefficient t_ib.
• A pair in j ≠ i moves to i. This gives |ja⟩, with coefficient t_ja.
• A pair in j ≠ i moves to b ≠ a. This gives the determinant with coefficient (6).

Add the diagonal element e and insert (7):

R_ia = e t_ia − G [1 + Σ_(b≠a) t_ib + Σ_(j≠i) t_ja + Σ_(j≠i, b≠a) (t_ia t_jb + t_ib t_ja)] + G S t_ia.   (9)

Introduce the row and column sums r_i = Σ_b t_ib and s_a = Σ_j t_ja. The restricted sums are

Σ_(b≠a) t_ib = r_i − t_ia,
Σ_(j≠i) t_ja = s_a − t_ia,
Σ_(j≠i, b≠a) t_jb = S − r_i − s_a + t_ia,
Σ_(j≠i, b≠a) t_ib t_ja = (r_i − t_ia)(s_a − t_ia).

In the third line t_ia is added back because removing row i and column a removes it twice. On substitution in (9) the terms containing S cancel:

R_ia = e t_ia − G [1 + r_i + s_a − 2t_ia + r_i s_a − 2t_ia (r_i + s_a) + 2t_ia²].   (10)

4. Uniform amplitudes

H and |0⟩ are unchanged by permutations of the levels within either shell. Look for a solution with the same symmetry, t_ia = t. Then r_i = s_a = nt and S = n²t. The bracket in (10) becomes

1 + (2n − 2)t + (n² − 4n + 2)t²

for every i and a. All n² equations coincide, and R_ia = 0 reads

G(n² − 4n + 2)t² − (e − 2G(n − 1))t + G = 0,   E_c = −G n² t.   (11)

Abbreviate

Q = n² − 4n + 2,   B = e − 2G(n − 1),   D = B² − 4QG².

Equation (11) is GQt² − Bt + G = 0, with discriminant D. Since Q = (n − 2)² − 2, it does not vanish for integer n. It equals −1, −2, −1 for n = 1, 2, 3, and Q ≥ 2 for n ≥ 4.

The sign change can be traced in (9). The determinants with two lifted pairs contribute 2(n − 1)²t² to the bracket. The subtracted energy term contributes −n²t². The balance is Q = 2(n − 1)² − n², and the first contribution exceeds the second from n = 4 on.

For G > 0 the roots are

t = (B − √D)/(2GQ) = 2G/(B + √D),   t′ = (B + √D)/(2GQ).   (12)

The second form of t follows from (B − √D)(B + √D) = 4QG². The roots obey

t t′ = 1/Q,   t + t′ = B/(GQ).   (13)

As G → 0, both B and √D tend to e. Thus t behaves as G/e, while t′ diverges as e/(GQ). By the uniqueness shown in section 2, t is the regular branch. Its energy is

E_c = −n²(B − √D)/(2Q).   (14)

For n = 1, 2, 3 we have Q < 0, so D = B² + 4|Q|G² > 0 and √D > |B| for every G > 0. The denominator B + √D in (12) is positive. The regular branch is then real, positive and analytic at every attraction G > 0.

5. The threshold for n ≥ 4

For Q > 0 the discriminant is a difference of squares:

D = (B − 2G√Q)(B + 2G√Q) = e² (1 − G/G_c)(1 − G/G_r),   (15)

where

G_c = e/(2(n − 1) + 2√(n² − 4n + 2)),   (16)
G_r = e/(2(n − 1) − 2√(n² − 4n + 2)).   (17)

Because (n − 1)² − Q = 2n − 1 > 0, the denominator of (17) is positive. Hence 0 < G_c < G_r < ∞, and there are three ranges.

(a) 0 < G < G_c. Here B > 2G√Q and D > 0. By (13) the roots have a positive product and a positive sum, so both are real and positive, with t < 1/√Q < t′. At G = G_c we have B = 2G_c√Q, and they merge at

t_c = 1/√Q,   E_c(G_c) = −n² G_c/√Q.   (18)

(b) G_c < G < G_r. Here D < 0, and (11) has no real root. The roots are complex conjugates, as are their energies:

t, t′ = (B ∓ i√(−D))/(2GQ),
E_c = −n²B/(2Q) ± i n²√(−D)/(2Q).   (19)

By (13) both roots have modulus 1/√Q. Write them as exp(∓iφ)/√Q, with cos φ = B/(2G√Q). This cosine falls monotonically from 1 at G_c to −1 at G_r. The two roots therefore travel along opposite halves of a circle and meet again at −1/√Q.

(c) G > G_r. Here B < −2G√Q and D > 0. The roots are real again, with a positive product and a negative sum. Both are negative, so both give E_c > 0, an energy above that of the reference.

It follows that for n ≥ 4 and G > G_c no real uniform CCD solution has a negative correlation energy.

The threshold also follows from solving (11) for the coupling:

G = e t/(1 + 2(n − 1)t + Qt²).   (20)

For t > 0 the derivative of the right side has the sign of 1 − Qt². The right side thus has its maximum at t = 1/√Q, where it equals (16). So G_c is the largest attraction that a positive uniform amplitude can satisfy.

Since √Q/n → 1 for n → ∞, equation (16) gives nG_c → e/4. At a fixed gap the threshold falls as 1/n for large shells.

6. The square-root branch point

Let n ≥ 4 and put δ = G_c − G. From (16) and (17), 1/G_c − 1/G_r = 4√Q/e, so that

1 − G_c/G_r = 4√Q G_c/e.

The other factor in (15) is 1 − G/G_c = δ/G_c. Therefore

D = 4√Q e δ + O(δ²).

The zero of D is simple. For small δ > 0,

√D = 2Q^(1/4) √(eδ) [1 + O(δ)].

The factors B and 1/G are analytic at G_c. Insertion in (12) and (14) gives

t = 1/√Q − Q^(−3/4) √(eδ)/G_c + O(δ),   (21)
E_c = −n²G_c/√Q + n² Q^(−3/4) √(eδ) + O(δ).   (22)

The coefficients of √δ do not vanish, so G_c is a square-root branch point of the amplitude and of the energy. Three consequences follow.

First, the energy stays finite at G_c, but its slope diverges. The leading term is

dE_c/dG ≈ −n² Q^(−3/4) √e/(2√δ) → −∞   as δ → 0 from above.

Second, just beyond the threshold δ is negative, and the energy acquires an imaginary part with the leading term ±n² Q^(−3/4) √(e(G − G_c)).

Third, one circuit around G_c in the complex G plane reverses the sign of √D and exchanges t with t′. The two roots are two sheets of one function.

The branch point also limits the expansion of the CCD energy in powers of G. Write (11) as t = (G/e)[1 + 2(n − 1)t + Qt²] and iterate from t = 0:

t = G/e + 2(n − 1)(G/e)² + [4(n − 1)² + Q](G/e)³ + …,

E_c = −n² {G²/e + 2(n − 1)G³/e² + [4(n − 1)² + Q]G⁴/e³ + …}.   (23)

By (14) the singularities of E_c at finite complex G are the zeros of D. A Taylor series converges up to the nearest singularity, so for n ≥ 4 the radius of convergence of (23) is G_c. For n ≤ 3 the zeros are e/(2(n − 1) ± 2i√|Q|). They lie off the real axis, and the radius is their modulus, e/(2√(2n − 1)).

7. Unequal amplitudes do not continue the branch

Equation (11) covers uniform amplitudes. To see whether a real solution with unequal amplitudes splits off from the regular branch, linearize (10) about a uniform solution. Put t_ia = t + η_ia, and let ρ_i and σ_a be the row and column sums of η. To first order in η the residual changes by

[e + 2G + 4G(n − 1)t] η_ia − G[1 + (n − 2)t](ρ_i + σ_a).   (24)

For n ≥ 2 this linear map, the Jacobian, acts as a multiple of the identity on each of three subspaces.

• Constant η, of dimension 1. Here ρ_i + σ_a = 2nη_ia. The eigenvalue is
λ_0 = e + 2G + 4G(n − 1)t − 2Gn[1 + (n − 2)t] = B − 2GQt.

• η_ia = x_i + y_a with Σ_i x_i = Σ_a y_a = 0, of dimension 2(n − 1). Here ρ_i + σ_a = nη_ia. The eigenvalue is
λ_1 = λ_0 + Gn[1 + (n − 2)t].

• η with vanishing row and column sums, of dimension (n − 1)². The eigenvalue is
λ_2 = λ_0 + 2Gn[1 + (n − 2)t].

The subspaces are mutually orthogonal and their dimensions add up to n², so the list is complete.

Take n ≥ 4. On the regular branch (12) gives λ_0 = √D, and t > 0. Hence λ_2 > λ_1 > λ_0 > 0 for 0 < G < G_c. The Jacobian is invertible there, and by the implicit function theorem no other solution of the form (5) meets the branch in this range.

At G_c the eigenvalue λ_0 vanishes, while λ_1 and λ_2 remain positive. Split the amplitudes as t_ia = t + w_ia with Σ_ia w_ia = 0, and split the residuals in the same way into a uniform part and a remainder. The remainder vanishes at w = 0 for any t and G, because uniform amplitudes give equal residuals. Its Jacobian with respect to w has the eigenvalues λ_1 and λ_2, so it is invertible at (t_c, G_c). By the implicit function theorem, w = 0 is the unique zero of the remainder in a neighbourhood of that point.

Every solution in this neighbourhood is therefore uniform and obeys (11). For G slightly above G_c none of them is real. The regular branch has no continuous real continuation beyond G_c, with equal or with unequal pair amplitudes.

8. Comparison with the exact eigenvalue

By the exact correlation energy W we mean the lowest eigenvalue of H_N in the paired space. For G > 0 the off-diagonal elements of (2) are negative or zero, and any two determinants are connected by a sequence of pair moves. By the Perron–Frobenius theorem W is nondegenerate, and its eigenvector can be chosen with all coefficients positive.

A nondegenerate eigenvalue of a real symmetric matrix that depends linearly on G is real and analytic in G. So W has no singularity at any G > 0. The branch point at G_c belongs to the CCD equations and not to W.

The positive eigenvector is unique up to its norm, so it is unchanged by permutations within the shells. Its coefficient c_k depends on the number k of lifted pairs and on nothing else. Normalize it by c_0 = 1. From a determinant with k lifted pairs there are k² moves down, (n − k)² moves up, and k(n − k) moves within each shell. The eigenvalue equation is

[ek − 2Gk(n − k)] c_k − Gk² c_(k−1) − G(n − k)² c_(k+1) = W c_k,   k = 0, …, n.   (25)

There are C(n, k)² determinants of each kind, with C the binomial coefficient. In the variables C(n, k)c_k, equation (25) is the eigenvalue problem of a symmetric tridiagonal matrix of order n + 1. Its diagonal elements are ek − 2Gk(n − k), and its element between k and k + 1 is −G(k + 1)(n − k).

The equations for k = 0 and k = 1 are

W = −Gn²c_1,   Bc_1 − G − G(n − 1)²c_2 = Wc_1.   (26)

Since c_1 > 0, the first gives W < 0. Neither real root of range (c) can therefore reproduce W.

For n ≥ 2 write c_2 = 2c_1² + u. By (6), 2c_1² is the part of c_2 generated by products of double excitations. The rest, u, is the connected quadruple amplitude, which CCD sets to zero. Eliminating W from (26) gives

GQc_1² − Bc_1 + G + G(n − 1)²u = 0.   (27)

With u = 0 this is (11) again. But (27) has the real root c_1, so its discriminant, D − 4QG²(n − 1)²u, cannot be negative. For n ≥ 4 this means

u ≤ D/(4QG²(n − 1)²).   (28)

In the range G_c < G < G_r the right side is negative. The exact state then has a strictly negative connected quadruple amplitude, and the condition u = 0 is incompatible with a real c_1.

9. Check at n = 1, with numbers

For n = 1 the paired space has two determinants: |0⟩, and |1⟩ with the pair in the upper level. By (2) the matrix of H_N has the rows (0, −G) and (−G, e). Its characteristic equation is z² − ez − G² = 0, with the solutions

W = e/2 − √(e²/4 + G²),   W′ = e/2 + √(e²/4 + G²).   (29)

On the CCD side Q = −1, B = e and D = e² + 4G². Equation (11) becomes

Gt² + et − G = 0,   E_c = −Gt.

Multiply by G and substitute Gt = −E_c. The result is E_c² − eE_c − G² = 0, the characteristic equation itself. The regular root t gives W, and the second root t′ gives W′. The reason is that T² = 0 here, so exp(T)|0⟩ = |0⟩ + t|1⟩ can represent, up to normalization, any state of the paired space that overlaps the reference. The two-level CCD energy is thus exact and real for every G > 0.

Take a model with the assumed values e = 1 eV and G = 0.15 eV. Then √D = 1.04403 eV, and (12) gives

t = 0.146769,   E_c = −Gt = −0.0220153 eV,
t′ = −6.81344,   −Gt′ = 1.02202 eV.

Numerical diagonalization of the 2 × 2 matrix gives

W = −0.0220153 eV,   W′ = 1.02202 eV,

in agreement with both CCD roots. The attraction lies inside the radius of convergence e/2 of (23), which here reads E_c = −G²/e + G⁴/e³ − …. The first term gives −0.0225000 eV, and the first two give −0.0219937 eV.

The same e and G lie in range (b) for n = 4, where G_c = 0.113 eV and G_r = 0.315 eV. There (19) gives E_c = (−0.400 ± 1.65 i) eV, while the matrix of (25) gives the real value W = −0.884 eV. An attraction at which CCD reproduces the two-level energy exactly thus leaves it without a real uniform solution for four levels per shell.